Lecturer: Model two silicon dangling bonds by orthonormal orbitals a and b at zero site energy, holding two electrons, with hopping −t (t > 0) and on-site repulsion U > 2t. These unrestricted Hartree–Fock values are made for the exercise and rounded to the digits shown:

Δ = E_HS − E_BS = 32.0 meV, q = ⟨S²⟩_BS = 0.929

HS is the triplet and BS the broken-symmetry determinant. Find t, U and the J of H = −2J S_A·S_B.

Student: BS has S_z = 0, so it is the singlet, and the singlet–triplet gap is Δ.

Lecturer: A singlet has ⟨S²⟩ = 0, and yours has 0.929. For two spins ½, H = −J(S² − 3/2). Equate both energies to ⟨H⟩ plus a common constant, and Yamaguchi's formula follows:

J = (E_BS − E_HS)/(⟨S²⟩_HS − ⟨S²⟩_BS) = −Δ/(2 − q) = −29.88 meV

The singlet then lies 2|J| below the triplet, not Δ.

Student: That gives neither t nor U.

Lecturer: Take mirror-image orbitals:

φ↑ = cos θ a + sin θ b, φ↓ = sin θ a + cos θ b

Their overlap is s = sin 2θ. Hopping contributes −2ts, and double occupancy has probability s²/2:

E(s) = −2ts + Us²/2

Since U > 2t, the minimum is at s = 2t/U, where E_BS = −2t²/U. In the triplet, Pauli exclusion blocks hopping and double occupancy, so E_HS = 0. The BS determinant has ⟨S²⟩ = 1 − s². Hence

Δ = 2t²/U, q = 1 − 4t²/U²
U = 2Δ/(1 − q), t = Δ/√(1 − q)

The denominator 2 − q = 1 + s² runs from 1 = 4S_A S_B at zero overlap to 2 = S_max(S_max + 1) at full overlap.

Student: But 1 − q is a small difference. Rounding spoils U, and J with it.

Lecturer: Differentiate the logarithms:

dU/U = dΔ/Δ + dq/(1 − q)
dt/t = dΔ/Δ + dq/[2(1 − q)]
dJ/J = dΔ/Δ + dq/(2 − q)

All coefficients are positive, so the first-order bounds are these sums. Rounding allows errors up to 0.05 meV in Δ and 0.0005 in q:

U = 901 ± 8 meV
t = 120.1 ± 0.6 meV
J = −29.88 ± 0.06 meV

U suffers most, because its error in q is divided by 1 − q. For J the divisor is 2 − q.

Student: Still, J comes from a spin-contaminated determinant. Why trust it?

Lecturer: Test it against the model's own gap. Diagonalisation puts the lowest singlet at [U − √(U² + 16t²)]/2. With y = 4t²/U², expand for small y:

gap = (U/2)[√(1 + 4y) − 1] = U(y − y² + 2y³ − …)
2|J| = Uy/(1 + y) = U(y − y² + y³ − …)

They agree through order t⁴/U³ and first differ by 64t⁶/U⁵.

Student: So better data would close the difference?

Lecturer: No. Since (1 + 4y)(1 + y)² − (1 + 3y)² = 4y³ > 0, the gap exceeds 2|J| for every y > 0. Your t and U give a gap of 60.01 meV against 2|J| = 59.76 meV. The shortfall, 0.25 meV, is larger than the rounding bound of 0.12 meV on 2|J|. Rounding does not explain it.